Four Al tracks in a fixed corridor: how the best spacing responds

Four parallel Al tracks, numbered 1 to 4, lie in a corridor of fixed width. Each has an assumed width w = 0.8 µm. The outer edges of tracks 1 and 4 are pinned to the sides of the corridor, tracks 2 and 3 can be moved sideways, and the three gaps share the free space

s₁ + s₂ + s₃ = G = 6 µm.

Gap i lies between tracks i and i + 1. Its facing length Lᵢ is the length over which both tracks are present. The tracks are straight, start from a common line and are 100, 400, 900 and 900 µm long, so L₁ = 100 µm, L₂ = 400 µm and L₃ = 900 µm. In this staircase no two tracks face each other across a missing third. An assumed design rule requires every gap to be at least m = 0.5 µm.

The comments below refer to this statement. If the pairwise short risk is proportional to R = Σ Lᵢ/sᵢ, and the spacing rule is inactive, the optimum is

sᵢ* = G√Lᵢ/S,  R* = S²/G,  where S = Σ √Lⱼ.  (1)

Question. One condition is changed at a time. Does the risk rise or fall, by how much, and what happens to the gaps, when

(a) the tracks are widened,
(b) one facing length grows,
(c) one track is displaced,
(d) the minimum spacing is raised,
(e) the defect size distribution becomes steeper,
(f) shorting defects are counted in place of bridged pairs,
(g) the defect density doubles?

Beside "proportional to Σ Lᵢ/sᵢ"

The factor 1/s comes from a premise about defect sizes. Take the defects to be conducting discs whose centres form a uniform Poisson process and whose diameters x are independent. The number per unit area with diameter between x and x + dx is n(x) dx, with

n(x) = 2Dx₀²/x³ for x ≥ x₀.  (2)

The integral of n from x₀ to infinity is D, the density of discs larger than x₀. We assume D = 5 cm⁻² and x₀ = 0.4 µm. Since x₀ < m, smaller discs bridge no allowed gap. Track ends are treated by a further premise: each disc is judged on the line that crosses the tracks through its centre, and it bridges a gap if both tracks are present on that line and its diameter covers both facing edges. All numbers below belong to this model, in which no material constant of Al appears.

Put the facing edges at 0 and s. A disc centred at y covers both if y − x/2 ≤ 0 and y + x/2 ≥ s. For x > s this is a band of width x − s, so the critical area is L(x − s). The mean number of discs that bridge the gap is the integral of L(x − s)n(x) from s to infinity:

2Dx₀²L [1/s − 1/(2s)] = Dx₀²L/s.

Means add, so the mean number of bridging events in the three gaps is

λ = Dx₀²R.  (3)

R is a pure number. A disc that spans three tracks contributes two events to λ; this is the meaning of "pairwise".

Beside "the optimum is"

One identity proves the minimum and prices every departure from it. Define μ = S²/G², so that Lᵢ = μsᵢ*² and R* = μG. For any positive gaps that add up to G,

Σ (sᵢ − sᵢ*)²/sᵢ = Σ sᵢ − 2Σ sᵢ* + Σ sᵢ*²/sᵢ = −G + R/μ.

Multiplying by μ gives

R − R* = μ Σ (sᵢ − sᵢ*)²/sᵢ.  (4)

No term on the right is negative, and all vanish just when sᵢ = sᵢ*. Hence (1) is the unique global minimum. The argument holds for any number of gaps.

Beside "√Lᵢ"

Widening gap i by ds lowers R by (Lᵢ/sᵢ²) ds. At the optimum this return is the same in every gap,

Lᵢ/sᵢ*² = μ,  (5)

so moving a little space from one gap to another gains nothing in first order. The risks themselves are unequal: gap i carries Lᵢ/sᵢ* = μsᵢ*. Its share of the risk therefore equals its share of the space, pᵢ = √Lᵢ/S.

For the four tracks the gaps are 1.00, 2.00 and 3.00 µm, with R* = 600.0 and μ = 100 µm⁻¹. By (3), λ = 4.80 × 10⁻⁶. Equal gaps would give R = 3ΣLᵢ/G = 700.0, so spreading removes 14.3 % of the pairwise risk. This optimum is the starting point for each change.

Beside "G": (a) the tracks are widened

Each track is made wider by Δw = 0.15 µm, and the layout is optimised again in the same corridor.

Reasoning. Four tracks take 4Δw from the free space. The shares pᵢ do not contain G, so all gaps shrink by the same fraction, here 10.0 %. From (1), dR*/dG = −μ: the common return in (5) is also the price of free space. The first-order prediction is a rise of 4μΔw = 60.0. Since 1/G is convex, its graph lies above its tangent, so the full rise must be larger than this. The gain from narrowing the tracks by the same amount must be smaller.

Calculation. With G = 5.40 µm the gaps are 0.90, 1.80 and 2.70 µm, and R* = 666.7. The rise is 66.7, or 11.1 %. Narrowing the tracks by Δw gives G = 6.60 µm and a fall of 54.5. The scaling holds as long as the smallest gap p₁G respects the rule, that is, for G ≥ m/p₁ = 3.00 µm.

Beside "Lᵢ": (b) one facing length grows

A length ΔL = 125 µm is added either to L₁, by extending track 1, or to L₃, by extending tracks 3 and 4. Both choices keep the staircase order.

Reasoning. If the tracks stay where they are, R rises by ΔL/sᵢ*. The old spacing remains allowed, so optimising again can lower this figure but cannot raise it. By (4) the recovery is of second order in the change of the gaps. The frozen layout thus gives the first-order response, as differentiation of (1) confirms:

∂R*/∂Lᵢ = 1/sᵢ*,  ∂ln R*/∂ln Lᵢ = pᵢ,  ∂ln sⱼ*/∂ln Lᵢ = (δᵢⱼ − pᵢ)/2.  (6)

Here δᵢⱼ is 1 for i = j and 0 otherwise. The lengthened gap widens, and the other two shrink by a common factor. The predicted rises, both upper bounds, are 125.0 for L₁ and 41.7 for L₃.

The first two derivatives rank the gaps in opposite orders. An added micrometre costs most in the shortest gap, because that gap is the narrowest. An added percent costs most in the longest gap, because that gap carries the largest share. If all three lengths grow by a common factor, R* grows by that factor and no track moves.

Calculation. Let d = √(Lᵢ + ΔL) − √Lᵢ. Then S becomes S + d, and R* rises by (2Sd + d²)/G. Since ΔL = 2d√Lᵢ + d², the frozen layout rises by 2Sd/G + d²/(Gpᵢ). Subtracting,

ΔR* = ΔL/sᵢ* − (d²/G)(1/pᵢ − 1).  (7)

Extending L₁ gives gaps of 1.38, 1.85 and 2.77 µm and a rise of 104.2; moving the tracks has recovered 20.8. Extending L₃ gives gaps of 0.97, 1.93 and 3.10 µm and a rise of 41.0, after a recovery of 0.7.

Beside "sᵢ*": (c) one track is displaced

Track 2 is shifted by δ, counted positive towards track 3, and the other tracks stay in place. The size of the shift is 0.2 µm.

Reasoning. Gap 1 gains what gap 2 loses. By (5) the two first-order effects cancel, and by (4) the risk rises for either direction. Replacing the denominators in (4) by their optimal values gives the prediction μδ²(1/s₁* + 1/s₂*) = 6.00. The direction enters at third order in δ.

Calculation. Inserting s₁ = s₁* + δ and s₂ = s₂* − δ in (4),

ΔR = μδ² (s₁* + s₂*)/[(s₁* + δ)(s₂* − δ)].  (8)

The denominator equals s₁*s₂* + δ(s₂* − s₁*) − δ². Because s₂* > s₁*, it is smaller for a negative shift than for a positive shift of the same size, so closing the narrower gap costs more. The rise is 5.56 towards track 3 and 6.82 towards track 1. In the worse direction, gap 1 loses 20 % of its width while R grows by 1.1 %.

Beside "the spacing rule is inactive": (d) the minimum spacing is raised

The rule is raised to m = 1.5 µm.

Reasoning. Raising m removes layouts from the allowed set, so the least risk cannot fall. It stays constant until m reaches the smallest optimal gap, s₁* = 1.00 µm. Beyond that point the rule pushes the layout away from a stationary point, so the cost starts with zero slope and grows as (m − s₁*)².

To find the coefficient, fix s₁ and apply (1) to gaps 2 and 3, which share G − s₁ in the ratio √L₂ : √L₃. This leaves

R = L₁/s₁ + (√L₂ + √L₃)²/(G − s₁).

It is a two-gap problem with the same S, μ and R* as before. The function is convex with its minimum at s₁*, so it increases for s₁ > s₁*, and the best allowed choice is s₁ = m. Identity (4) for two gaps then gives

ΔR = μG (m − s₁*)²/[m(G − m)].  (9)

The quadratic prediction, with s₁* in place of m in the denominator, is 30.0. It is too high wherever (9) holds with m > s₁*, because m(G − m) then exceeds s₁*(G − s₁*).

Calculation. The gaps become 1.50, 1.80 and 2.70 µm. The risk rises by 22.2, which is 22.2 % of what spreading had gained over equal gaps. Equation (9) holds while gap 2 still respects the rule. The condition (G − m)√L₂/(√L₂ + √L₃) ≥ m gives

m ≤ G√L₂/(2√L₂ + √L₃) = 1.71 µm,

which the new rule satisfies. At m = G/3 the equal gaps are the one allowed layout, and the whole gain is lost. For larger m the four tracks do not fit.

Beside the first four answers

Changes of G and Lᵢ alter the value of (1) in first order. A displacement or a newly active rule leaves G and Lᵢ alone and acts through (4), in second order. The entries are changes of R from 600.0.

Change | Order | Prediction | Calculation
(a) tracks wider | first | +60.0 | +66.7
(a) tracks narrower | first | −60.0 | −54.5
(b) L₁ longer | first | +125.0 | +104.2
(b) L₃ longer | first | +41.7 | +41.0
(c) track 2 towards track 3 | second | +6.0 | +5.6
(c) track 2 towards track 1 | second | +6.0 | +6.8
(d) rule raised | second | +30.0 | +22.2

Beside the square root: (e) the size distribution becomes steeper

Replace (2) by n(x) = (k − 1)D x₀^(k−1)/x^k with k > 2, and raise k from 3 to 4 at fixed D and x₀. The integral that led to (3) now gives

λ = [D x₀^(k−1)/(k − 2)] Σ Lᵢ/sᵢ^(k−2).  (10)

Reasoning. On going from k = 3 to k = 4, the term of each gap is multiplied by x₀/(2sᵢ), which is below 1 in every allowed layout. The least λ therefore falls. With the mean gap G/3 for sᵢ, the predicted factor is 0.10.

The return on extra space is now proportional to Lᵢ/sᵢ^(k−1). The sum in (10) is convex, so equal returns mark its minimum, and sᵢ is proportional to Lᵢ^a with a = 1/(k − 1). The square root becomes a cube root, and the gaps move closer to equality.

The relative benefit of spreading nevertheless grows. The minimum of the sum in (10) is (Σ Lᵢ^a)^(k−1)/G^(k−2), and equal gaps give (3/G)^(k−2) ΣLᵢ. Their ratio is

λ(optimum)/λ(equal gaps) = M(a)/M(1),  (11)

where M(a) = [(1/3) Σ Lᵢ^a]^(1/a) is the power mean of the facing lengths. By the power-mean inequality, M(a) increases strictly with a when the lengths are not all equal. A larger k means a smaller a and hence a smaller ratio.

Calculation. For k = 4 the gaps are 1.29, 2.04 and 2.67 µm, all allowed by the rule. The widest is 2.08 times the narrowest, against 3.00 before. The least λ is multiplied by 0.094. The relative saving over equal gaps rises from 14.3 % to 19.3 %. Keeping the square-root layout under the new distribution would leave λ 6.2 % above its new minimum.

Beside "pairwise": (f) shorting defects are counted

Return to k = 3 and count each shorting disc once, however many gaps it bridges.

Reasoning. A disc that bridges j ≥ 1 gaps bridges consecutive ones, so it covers j − 1 pairs of neighbouring gaps. Since j − (j − 1) = 1, subtracting the double bridges from the single bridges counts the disc once. A double bridge over gaps 1 and 2 must span s₁ + w + s₂, and in the staircase it can occur over the length L₁. One over gaps 2 and 3 must span s₂ + w + s₃ and can occur over L₂. Each span acts as a gap in the integral that led to (3). With H = G + w, the mean number of shorting discs is Dx₀²U, where

U = R − L₁/(H − s₃) − L₂/(H − s₁).  (12)

The count falls below the pairwise one in every layout. The optimum moves as well, because the subtracted terms grow with the outer gaps. At a stationary point of U with fixed G the three returns are equal:

L₁/s₁² + L₂/(H − s₁)² = L₂/s₂² = L₃/s₃² + L₁/(H − s₃)².

This is condition (5) with L₂ unchanged and the outer lengths replaced by

L₁′ = L₁ + L₂s₁²/(H − s₁)²,  L₃′ = L₃ + L₁s₃²/(H − s₃)².  (13)

Both are larger than the true lengths, so by (1) the middle gap must narrow. Evaluating (13) at the old optimum gives L₁′ = 112 µm and L₃′ = 962 µm, and (1) then predicts s₂ = 1.948 µm.

Calculation. At the square-root layout U = 504.7, which is 15.9 % below R*. Solving the equal-return conditions numerically, together with Σ sᵢ = G, gives gaps of 1.034, 1.946 and 3.021 µm. U is a sum of three functions of one gap each, and all three have positive second derivatives at this point, so it is a local minimum. There U = 504.4, a further fall of 0.054 %. For these tracks the change of counting lowers the risk figure by more than a tenth, while the adjustment of the layout gains less than a thousandth.

Beside "risk": (g) the defect density doubles

Let a chip contain N = 10000 copies of the four tracks, and assume that the copies fail independently and through these shorts alone. The shorting discs are selected from a Poisson process by position and size, so their number is Poisson distributed. The yield is the probability that there is none:

Y = exp(−NDx₀²U) ≥ exp(−Nλ).  (14)

The inequality follows from U ≤ R. Minimising R therefore maximises a lower bound on the yield.

Reasoning. D multiplies the risk of every layout by the same factor, so doubling it moves no track. It doubles the exponent in (14) and turns Y into Y². The loss 1 − Y becomes (1 − Y)(1 + Y), which is larger by a factor below 2.

Calculation. At the original density the square-root layout has Y = 96.04 %, above its pairwise bound of 95.31 %. Equal gaps have U = 595.8 and Y = 95.35 %. At twice the density the square-root layout has Y = 92.24 %. Its loss grows from 3.96 % to 7.76 %, a factor of 1.96.